# Precursor coverage under irreversible site blocking by a byproduct: a numerical check

```python
"""Competitive irreversible adsorption on identical sites.

Result under test: with constant rates r_A (precursor) and r_B (blocking
byproduct) per vacant site, and an initially bare surface,
    theta_A(t) = f * (1 - exp(-R t)),   R = r_A + r_B,   f = r_A / R.
Thus f is the precursor's share of OCCUPIED sites at all times, but its
coverage of ALL sites only in the limit of a long pulse.
theta_A, theta_B: fractions of sites taken; v = 1 - theta_A - theta_B.
Example: TaCl5 (A) and HCl (B) on a hydroxylated tantalum oxide surface.
All example parameters are rough or assumed values. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

kB, amu, eV = const.k, const.atomic_mass, const.e
torr, nm = const.torr, 1e-9

# Inputs
T = 525.0
pA, pB, p_total = 0.05 * torr, 0.01 * torr, 1.0 * torr
sA, sB = 1.0e-3, 5.0e-4            # reaction probability on a vacant site
site_area = 0.5 * nm**2
m_Ta, m_Cl, m_H, m_O, m_N2 = 180.948, 35.45, 1.008, 15.999, 28.014
mA, mB = (m_Ta + 5 * m_Cl) * amu, (m_Cl + m_H) * amu
pulse = 0.5
kT = kB * T


def flux_per_pressure(mass):
    return 1.0 / np.sqrt(2 * np.pi * mass * kT)


# Flux formula against the average of the normal velocity
for mass, pressure in ((mA, pA), (mB, pB)):
    width = np.sqrt(kT / mass)
    mean_u = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                  0, 12)[0]
    direct = pressure / kT * width * mean_u
    assert np.isclose(direct, pressure * flux_per_pressure(mass), rtol=1e-8)

cA, cB = sA * flux_per_pressure(mA), sB * flux_per_pressure(mB)
rA, rB = site_area * cA * pA, site_area * cB * pB
R = rA + rB
f = rA / R


def integrate(t_end, start=(0.0, 0.0), a=rA, b=rB,
              factor=lambda t: 1.0, order_A=1, times=None):
    """Integrate the site balances numerically."""
    def balance(t, y):
        v = 1 - y[0] - y[1]
        return [a * factor(t) * v**order_A, b * factor(t) * v]
    sol = solve_ivp(balance, (0, t_end), start, method="DOP853",
                    rtol=1e-10, atol=1e-12, t_eval=times)
    assert sol.success
    return sol.y if times is not None else sol.y[:, -1]


# Time law and constant share of the occupied sites
times = np.array([0.01, 0.03, 0.1, 0.2, 0.5, 2.0])
numeric = integrate(2.0, times=times)
share_occupied = numeric[0] / numeric.sum(axis=0)
assert np.allclose(numeric[0], f * (1 - np.exp(-R * times)), atol=1e-8)
assert np.allclose(share_occupied, f, atol=1e-7)
t99 = np.log(100) / R
assert np.isclose(integrate(t99)[0], 0.99 * f, atol=1e-8)

# Share written with pressures, against the long-time numerical coverage
f_pressure = 1 / (1 + sB * pB / (sA * pA) * np.sqrt(mA / mB))
assert np.isclose(integrate(4.0)[0], f_pressure, atol=1e-8)

# Random arrivals at individual sites: the first arrival takes the site
rng = np.random.default_rng(7)
n_sites = 400000
arrival_A = rng.exponential(1 / rA, n_sites)
arrival_B = rng.exponential(1 / rB, n_sites)
A_first = arrival_A < arrival_B
sampled_final = A_first.mean()
sampled_short = (A_first & (arrival_A < 0.03)).mean()
five_sigma = 5 * 0.5 / np.sqrt(n_sites)
assert abs(sampled_final - f) < five_sigma
assert abs(sampled_short - f * (1 - np.exp(-R * 0.03))) < five_sigma

# Initial coverages
assert np.isclose(integrate(4.0, start=(0.1, 0.2))[0], 0.1 + 0.7 * f,
                  atol=1e-8)

# A common pressure ramp leaves the limit unchanged; a delay does not
ramped = integrate(4.0, factor=lambda t: 1 - np.exp(-t / 0.03))[0]
assert np.isclose(ramped, f, atol=1e-8)
delay = 0.02
late_B = 1 - (1 - f) * np.exp(-rA * delay)
late_A = f * np.exp(-rB * delay)
assert np.isclose(integrate(4.0, start=integrate(delay, b=0.0))[0],
                  late_B, atol=1e-8)
assert np.isclose(integrate(4.0, start=integrate(delay, a=0.0))[0],
                  late_A, atol=1e-8)

# Slow release of the byproduct, which frees its site
attempt = 1e13


def release_rate(barrier_eV):
    return attempt * np.exp(-barrier_eV * eV / kT)


def coverage_with_release(kd, t):
    generator = np.array([[-rA, -rA, rA], [-rB, -rB - kd, rB],
                          [0.0, 0.0, 0.0]])
    return (expm(generator * t) @ np.array([0.0, 0.0, 1.0]))[0]


def release_gain(kd, t):
    return coverage_with_release(kd, t) - f * (1 - np.exp(-R * t))


k_strong, k_weak = release_rate(1.6), release_rate(1.4)
gain_strong, gain_weak = (release_gain(k, pulse) for k in (k_strong, k_weak))
gain_formula = f * (1 - f) * k_strong * (pulse - 2 / R)
# neglected terms are of relative order k_d * pulse and k_d / R
assert np.isclose(gain_strong, gain_formula, rtol=0.01)
t_takeover = 30 / (f * k_strong)
assert np.isclose(coverage_with_release(k_strong, t_takeover), 1, atol=1e-6)
k_allowed = 0.01 / (f * (1 - f) * (pulse - 2 / R))
barrier_needed = kT / eV * np.log(attempt / k_allowed)
gain_at_needed = release_gain(release_rate(barrier_needed), pulse)
# second-order depletion of the blocked sites is a few percent here
assert np.isclose(gain_at_needed, 0.01, rtol=0.08)

# Precursor that needs two vacant sites, same initial site-filling rate;
# vacant sites are taken as randomly mixed
two_site = 1 - rB / rA * np.log(1 + rA / rB)
assert np.isclose(integrate(6.0, order_A=2)[0], two_site, atol=1e-7)

# Gas film: precursor depletion and local release of one HCl per TaCl5
film = 5e-3
diameter_A, diameter_B = 0.50 * nm, 0.35 * nm   # mean collision diameters


def diffusion(mass, diameter):
    """Hard-sphere estimate for a dilute gas in nitrogen."""
    reduced = mass * m_N2 * amu / (mass + m_N2 * amu)
    return (3 / (8 * (p_total / kT) * diameter**2)
            * np.sqrt(kT / (2 * np.pi * reduced)))


DA, DB = diffusion(mA, diameter_A), diffusion(mB, diameter_B)
gA, gB = film * kT / DA, film * kT / DB


def film_balance(t, y):
    v = 1 - y[0] - y[1]
    flux_A = cA * pA * v / (1 + cA * gA * v)
    pB_surface = (pB + gB * flux_A) / (1 + cB * gB * v)
    return [site_area * flux_A, site_area * cB * pB_surface * v]


film_solution = solve_ivp(film_balance, (0, 4), [0, 0], method="DOP853",
                          rtol=1e-10, atol=1e-12)
assert film_solution.success
film_final = film_solution.y[0, -1]
depletion = cA * gA
byproduct_rise = gB * cA * pA / pB
byproduct_uptake = cB * gB
film_shift = -0.5 * f * (1 - f) * (depletion + byproduct_rise
                                   - byproduct_uptake)
# the remainder is second order in film terms of a few percent
assert abs(film_final - f - film_shift) < 0.1 * abs(film_shift)
film_time = film**2 / DA
assert film_time < 0.1 / R         # quasi-steady if both gases fill the film at t = 0

# Growth per cycle from the retained Ta atoms
oxide_density = 8200.0
Ta_per_volume = 2 * oxide_density / ((2 * m_Ta + 5 * m_O) * amu)
growth = f / site_area / Ta_per_volume
growth_unblocked = 1 / site_area / Ta_per_volume


def share_for(sticking_factor):
    return rA / (rA + sticking_factor * rB)


print(f"Temperature: {T:.0f} K; kT: {kT/eV:.5f} eV")
print(f"TaCl5 pressure: {pA/torr:.3f} Torr")
print(f"HCl pressure: {pB/torr:.3f} Torr")
print(f"Total pressure: {p_total/torr:.1f} Torr")
print(f"Reaction probability TaCl5: {sA:.1e}; HCl: {sB:.1e}")
print(f"Site area: {site_area/nm**2:.2f} nm^2")
print(f"Mass TaCl5: {mA/amu:.2f} u; HCl: {mB/amu:.2f} u")
print(f"Square root of mass ratio: {np.sqrt(mA/mB):.4f}")
print(f"TaCl5 flux: {pA*flux_per_pressure(mA)*nm**2:.4e} nm^-2 s^-1")
print(f"HCl flux: {pB*flux_per_pressure(mB)*nm**2:.4e} nm^-2 s^-1")
print(f"r_A: {rA:.3f} s^-1; r_B: {rB:.3f} s^-1; R: {R:.3f} s^-1")
print(f"Rate ratio r_B/r_A: {rB/rA:.4f}")
print(f"Precursor share f: {f:.4f}; blocked share: {1-f:.4f}")
print(f"Time constant 1/R: {1/R:.4f} s; time to 99% of f: {t99:.4f} s")
for t, cov, share in zip(times, numeric[0], share_occupied):
    print(f"Pulse {t:.2f} s: theta_A {cov:.4f}, of occupied {share:.4f}")
print(f"Shortfall f*exp(-Rt) at {pulse:.1f} s: {f*np.exp(-R*pulse):.2e}")
print(f"Random arrivals, {n_sites} sites: final {sampled_final:.4f}")
print(f"Random arrivals, 0.03 s pulse: {sampled_short:.4f}")
print(f"Oxide density (rough): {oxide_density/1000:.1f} g/cm^3")
print(f"Ta atoms per volume: {Ta_per_volume*nm**3:.2f} nm^-3")
print(f"Growth per cycle: {growth/nm:.4f} nm = {growth/1e-10:.3f} angstrom")
print(f"Growth per cycle without HCl: {growth_unblocked/nm:.4f} nm")
print(f"f with HCl probability halved: {share_for(0.5):.4f}")
print(f"f with HCl probability doubled: {share_for(2.0):.4f}")
print(f"Delay of one gas: {delay:.3f} s")
print(f"Final theta_A, HCl late: {late_B:.4f}; TaCl5 late: {late_A:.4f}")
print(f"Release attempt rate (assumed): {attempt:.0e} s^-1")
print(f"Release rate at 1.6 eV: {k_strong:.3e} s^-1")
print(f"Release rate at 1.4 eV: {k_weak:.3e} s^-1")
print(f"Gain in {pulse:.1f} s at 1.6 eV: {gain_strong:.3e}")
print(f"Same gain from the formula: {gain_formula:.3e}")
print(f"Gain in {pulse:.1f} s at 1.4 eV: {gain_weak:.4f}")
print(f"Takeover time 1/(f k_d) at 1.6 eV: {1/(f*k_strong):.1f} s")
print(f"Barrier for gain near 0.01: {barrier_needed:.3f} eV")
print(f"Computed gain at that barrier: {gain_at_needed:.5f}")
print(f"Final theta_A if TaCl5 needs two sites: {two_site:.4f}")
print(f"Film thickness: {film*1000:.1f} mm")
print(f"Collision diameters with N2: TaCl5 {diameter_A/nm:.2f} nm, "
      f"HCl {diameter_B/nm:.2f} nm")
print(f"Diffusion TaCl5: {DA*1e4:.1f} cm^2/s; HCl: {DB*1e4:.1f} cm^2/s")
print(f"Film diffusion time, TaCl5: {film_time*1000:.2f} ms")
print(f"Film term c_A g_A (TaCl5 depletion): {depletion:.4f}")
print(f"Film term g_B c_A p_A/p_B (HCl release): {byproduct_rise:.4f}")
print(f"Film term c_B g_B (HCl uptake): {byproduct_uptake:.4f}")
print(f"Final theta_A with film: {film_final:.4f}")
print(f"Film shift: computed {film_final-f:.5f}, formula {film_shift:.5f}")
print("OK")
```

It prints:

```
Temperature: 525 K; kT: 0.04524 eV
TaCl5 pressure: 0.050 Torr
HCl pressure: 0.010 Torr
Total pressure: 1.0 Torr
Reaction probability TaCl5: 1.0e-03; HCl: 5.0e-04
Site area: 0.50 nm^2
Mass TaCl5: 358.20 u; HCl: 36.46 u
Square root of mass ratio: 3.1345
TaCl5 flux: 4.0502e+04 nm^-2 s^-1
HCl flux: 2.5390e+04 nm^-2 s^-1
r_A: 20.251 s^-1; r_B: 6.348 s^-1; R: 26.599 s^-1
Rate ratio r_B/r_A: 0.3134
Precursor share f: 0.7614; blocked share: 0.2386
Time constant 1/R: 0.0376 s; time to 99% of f: 0.1731 s
Pulse 0.01 s: theta_A 0.1778, of occupied 0.7614
Pulse 0.03 s: theta_A 0.4186, of occupied 0.7614
Pulse 0.10 s: theta_A 0.7081, of occupied 0.7614
Pulse 0.20 s: theta_A 0.7576, of occupied 0.7614
Pulse 0.50 s: theta_A 0.7614, of occupied 0.7614
Pulse 2.00 s: theta_A 0.7614, of occupied 0.7614
Shortfall f*exp(-Rt) at 0.5 s: 1.28e-06
Random arrivals, 400000 sites: final 0.7616
Random arrivals, 0.03 s pulse: 0.4187
Oxide density (rough): 8.2 g/cm^3
Ta atoms per volume: 22.35 nm^-3
Growth per cycle: 0.0681 nm = 0.681 angstrom
Growth per cycle without HCl: 0.0895 nm
f with HCl probability halved: 0.8645
f with HCl probability doubled: 0.6147
Delay of one gas: 0.020 s
Final theta_A, HCl late: 0.8408; TaCl5 late: 0.6706
Release attempt rate (assumed): 1e+13 s^-1
Release rate at 1.6 eV: 4.372e-03 s^-1
Release rate at 1.4 eV: 3.636e-01 s^-1
Gain in 0.5 s at 1.6 eV: 3.372e-04
Same gain from the formula: 3.374e-04
Gain in 0.5 s at 1.4 eV: 0.0264
Takeover time 1/(f k_d) at 1.6 eV: 300.4 s
Barrier for gain near 0.01: 1.447 eV
Computed gain at that barrier: 0.00978
Final theta_A if TaCl5 needs two sites: 0.5509
Film thickness: 5.0 mm
Collision diameters with N2: TaCl5 0.50 nm, HCl 0.35 nm
Diffusion TaCl5: 133.4 cm^2/s; HCl: 348.5 cm^2/s
Film diffusion time, TaCl5: 1.87 ms
Film term c_A g_A (TaCl5 depletion): 0.0165
Film term g_B c_A p_A/p_B (HCl release): 0.0316
Film term c_B g_B (HCl uptake): 0.0099
Final theta_A with film: 0.7579
Film shift: computed -0.00343, formula -0.00347
OK
```
